# Incoherent Transmittance of a Thick Fused-Silica Blank for Resist Measurements: verification in Python

```python
# Result under test: a lossless thick plate of index n in vacuum, at normal
# incidence and with intensities added, transmits T = (1-R)/(1+R) = 2n/(n^2+1),
# where R = ((n-1)/(n+1))^2 is the flux reflectance of one face.
# Phase thickness phi = n*omega*d/c; d = thickness; omega = angular frequency.
# Wave calculations use tangential E and H; Y denotes optical admittance.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp


def integrate_wave(segments, n_exit):
    """Integrate E'' = -(2 pi n)^2 E backwards; lengths in vacuum wavelengths."""
    k = 2 * np.pi
    state = np.array([1.0 + 0j, 1j * k * n_exit])
    for index, length in reversed(segments):
        result = solve_ivp(
            lambda z, y: np.array([y[1], -(k * index) ** 2 * y[0]]),
            (length, 0.0), state, method="DOP853", rtol=1e-10, atol=1e-11)
        assert result.success
        state = result.y[:, -1]
    forward = (state[0] + state[1] / (1j * k)) / 2
    backward = (state[0] - state[1] / (1j * k)) / 2
    return abs(backward / forward) ** 2, n_exit / abs(forward) ** 2


def stack(layers, y_in=1.0, y_out=1.0):
    """Reflectance and transmittance of layers given as (admittance, phase)."""
    e, h = 1.0 + 0j, y_out + 0j
    for y, phase in reversed(layers):
        e, h = (e * np.cos(phase) - 1j * h * np.sin(phase) / y,
                h * np.cos(phase) - 1j * y * e * np.sin(phase))
    denominator = y_in * e + h
    return (abs((y_in * e - h) / denominator) ** 2,
            4 * y_in * y_out / abs(denominator) ** 2)


def plate_average(y_plate, front=(), back=(), loss=0.0, outside=1.0):
    """Average over plate phase; loss = absorption coefficient * thickness."""
    phases = np.arange(128) * np.pi / 128 + 0.5j * loss
    refl, trans = stack(list(front) + [(y_plate, phases)] + list(back),
                        outside, outside)
    return refl.mean(), trans.mean()


def follow_power(reflectance, exits):
    """Follow the power of one pulse through successive internal bounces."""
    inside, emitted = 1 - reflectance, []
    for _ in range(exits):
        emitted.append(inside * (1 - reflectance))
        inside *= reflectance          # reflection at the exit face
        inside *= reflectance          # reflection at the entrance face
    return np.array(emitted)


# Inputs; material data other than n are rough typical values.
n = 1.56
wavelength = 193.4                     # nm
thickness_mm = 1.0
thickness = thickness_mm * 1e6         # nm
dispersion = -0.0016                   # 1/nm
instrument_width = 0.5                 # nm, full width at half maximum
laser_width_pm = 0.35                  # pm, full width at half maximum
thickness_spread = 1000.0              # nm across the beam

R = ((n - 1) / (n + 1)) ** 2
T = 2 * n / (n**2 + 1)

# One face, from both sides, by integrating the wave equation.
R_wave, T_wave = integrate_wave([(1.0, 0.3), (n, 0.4)], n)
assert abs(R_wave - R) < 1e-7 and abs(T_wave - (1 - R)) < 1e-7
# Scaling all lengths by n makes the incident medium the unit-index medium.
R_inside, T_inside = integrate_wave([(1.0, 0.3), (1 / n, 0.4)], 1 / n)
assert abs(R_inside - R) < 1e-7 and abs(T_inside - (1 - R)) < 1e-7

# Explicit power accounting against the closed sum and its remainder.
exits = follow_power(R_wave, 15)
assert abs(exits.sum() - T) < 1e-7
for count in (1, 2, 3):
    assert abs((exits.sum() - exits[:count].sum()) - T * R**(2*count)) < 1e-8

# Whole-plate wave integration, averaged over one fringe, for several indices.
for index in (1.3, n, 2.4):
    values = []
    for j in range(12):
        length = (j + 0.5) / (24 * index)
        r_ode, t_ode = integrate_wave([(index, length)], 1.0)
        r_layer, t_layer = stack([(index, 2 * np.pi * index * length)])
        assert abs(r_ode - r_layer) < 1e-7 and abs(t_ode - t_layer) < 1e-7
        values.append((r_ode, t_ode))
    mean_r, mean_t = np.mean(values, axis=0)
    expected = 2 * index / (index**2 + 1)
    assert abs(mean_t - expected) < 1e-7
    assert abs(mean_r - (1 - expected)) < 1e-7
    if index == n:
        T_ode_average = mean_t
        assert abs(mean_r - 2 * R / (1 + R)) < 1e-7

# Fringe extremes and the cosine series.
phases = np.linspace(0, np.pi, 2001)
fringe = stack([(n, phases)])[1]
assert abs(np.sqrt(fringe.min() * fringe.max()) - T) < 1e-10
assert abs(fringe.max() - 1) < 1e-10
series = T * (1 + 2 * sum(R**m * np.cos(2*m*phases) for m in range(1, 15)))
assert np.max(abs(series - fringe)) < 1e-10

# Atomic-unit phase against the ordinary wavelength expression.
photon_energy = const.h * const.c / (wavelength * 1e-9 * const.e)
hartree = const.value("Hartree energy")
bohr = const.value("Bohr radius")
omega_au = photon_energy * const.e / hartree
phase_au = n * omega_au * (thickness * 1e-9 / bohr) * const.fine_structure
assert abs(phase_au / (2 * np.pi * n * thickness / wavelength) - 1) < 1e-8


def spectrum(lam):
    index = n + dispersion * (lam - wavelength)
    return stack([(index, 2 * np.pi * index * thickness / lam)])[1]


def band_average(center, width, samples):
    sigma = width / (2 * np.sqrt(2 * np.log(2)))
    offset = np.linspace(-5 * sigma, 5 * sigma, samples)
    weight = np.exp(-0.5 * (offset / sigma) ** 2)
    return np.sum(weight * spectrum(center + offset)) / weight.sum()


group_index = n - wavelength * dispersion
period = wavelength**2 / (2 * group_index * thickness)
lam = np.linspace(wavelength - 0.05, wavelength + 0.05, 4001)
signal = spectrum(lam)
peaks = lam[1:-1][(signal[1:-1] > signal[:-2]) & (signal[1:-1] > signal[2:])]
assert len(peaks) > 5
assert abs(np.diff(peaks).mean() / period - 1) < 1e-3  # sampled peak positions

T_band = band_average(wavelength, instrument_width, 40001)
assert abs(T_band - T) < 1e-5          # finite band and dispersion
centers = wavelength + np.linspace(0, period, 81)
laser = np.array([band_average(c, laser_width_pm * 1e-3, 201) for c in centers])
assert laser.max() - laser.min() > 0.9 * (fringe.max() - fringe.min())

# Thickness variation across a monochromatic beam.
fringe_thickness = wavelength / (2 * n)
fringe_count = thickness_spread / fringe_thickness
spread = ((np.arange(4000) + 0.5) / 4000 - 0.5) * thickness_spread
wedge = []
for offset in np.linspace(0, fringe_thickness, 81):
    local_phase = 2 * np.pi * n * (thickness + offset + spread) / wavelength
    wedge.append(stack([(n, local_phase)])[1].mean())
wedge_error = np.max(abs(np.array(wedge) - T))
wedge_bound = -2 * T * np.log(1 - R) / (np.pi * fringe_count)
assert wedge_error < wedge_bound * 1.001  # midpoint quadrature

# Absorption formula at strong loss, then the size for this blank.
A_test = 0.5
absorbing = plate_average(n, loss=-np.log(A_test))[1]
assert abs(absorbing - (1-R)**2 * A_test / (1 - R**2 * A_test**2)) < 1e-10
absorption_cm = 0.01                   # 1/cm, natural logarithm
T_absorbing = plate_average(n, loss=absorption_cm * thickness_mm / 10)[1]

# Thin organic residue on both faces.
residue_thickness = 0.2                # nm per face
residue_absorption = 10.0              # 1/um, natural logarithm
residue_index = 1.6 + 1j * residue_absorption * 1e-3 * wavelength / (4*np.pi)
residue = [(residue_index,
            2 * np.pi * residue_index * residue_thickness / wavelength)]
T_residue = plate_average(n, residue, residue)[1]

# Specular fraction after random transmission phase at one rough face, for
# height varying slowly along the face on the scale of a wavelength.
# Scatter at the internal reflections is left out.
roughness = 0.5                       # nm rms
nodes, weights = np.polynomial.hermite.hermgauss(30)
rough_phase = 2 * np.pi * (n - 1) * roughness / wavelength
specular = abs(np.sum(weights * np.exp(1j * rough_phase * np.sqrt(2) * nodes))
               / np.sqrt(np.pi)) ** 2
assert abs(specular - np.exp(-rough_phase**2)) < 1e-12
T_rough = T * specular**2

# Tilt, heating and surrounding air.
tilt_degrees = 5.0
cos_out = np.cos(np.radians(tilt_degrees))
cos_in = np.sqrt(1 - (np.sin(np.radians(tilt_degrees)) / n) ** 2)
T_s = plate_average(n * cos_in, outside=cos_out)[1]
T_p = plate_average(n / cos_in, outside=1 / cos_out)[1]
heating = 10.0                        # K
thermo_optic = 2e-5                   # 1/K
T_hot = plate_average(n + thermo_optic * heating)[1]
air_index = 1.0003
T_air = plate_average(n, outside=air_index)[1]

# A transparent resist film on one face; the film itself stays coherent.
resist_index = 1.70
resist_thickness = 3 * wavelength / (4 * resist_index)
film = [(resist_index, 2*np.pi*resist_index*resist_thickness/wavelength)]
R_film = stack(film, 1.0, n)[0]
assert abs(R_film - stack(film, n, 1.0)[0]) < 1e-12
assert abs(R_film - ((n-resist_index**2)/(n+resist_index**2))**2) < 1e-12
T_film = plate_average(n, front=film)[1]
assert abs(T_film - (1-R_film)*(1-R)/(1-R_film*R)) < 1e-10
false_absorbance = -np.log10(T_film / T)
assert round(100 * T, 1) == 90.9


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Plate index", n, digits=2)
show("Vacuum wavelength", wavelength, "nm", 1)
show("Photon energy", photon_energy, "eV", 3)
show("Plate thickness", thickness_mm, "mm", 1)
show("Reflectance of one face", 100 * R, "%", 3)
show("Transmittance of one face", 100 * (1 - R), "%", 3)
for number, power in enumerate(exits[:3], 1):
    show(f"Forward exit {number}", 100 * power, "%", 5)
show("Incoherent transmittance", 100 * T, "%", 3)
show("Incoherent reflectance", 100 * (1 - T), "%", 3)
show("Transmittance from averaged wave integration", 100*T_ode_average, "%", 3)
show("Error if only first exit is kept", 100 * (exits[0] - T), "% points", 4)
show("Coherent minimum transmittance", 100 * fringe.min(), "%", 3)
show("Coherent maximum transmittance", 100 * fringe.max(), "%", 3)
show("Index slope", dispersion, "1/nm", 4)
show("Group index", group_index, digits=3)
show("Fringe period in wavelength", period * 1000, "pm", 2)
show("Instrument bandwidth FWHM", instrument_width, "nm", 2)
show("Fringe periods in instrument FWHM", instrument_width / period, digits=1)
show("Instrument-averaged transmittance", 100 * T_band, "%", 3)
show("Laser bandwidth FWHM", laser_width_pm, "pm", 2)
show("Laser minimum, parallel plate", 100 * laser.min(), "%", 2)
show("Laser maximum, parallel plate", 100 * laser.max(), "%", 2)
show("Thickness change per fringe", fringe_thickness, "nm", 2)
show("Thickness variation across beam", thickness_spread, "nm", 0)
show("Fringes across beam", fringe_count, digits=2)
show("Largest residual with thickness variation", 100*wedge_error, "% points")
show("Upper bound on that residual", 100 * wedge_bound, "% points")
show("Bulk absorption coefficient", absorption_cm, "1/cm", 3)
show("Change from bulk absorption", 100 * (T_absorbing - T), "% points")
show("Organic residue per face", residue_thickness, "nm", 2)
show("Residue real index", residue_index.real, digits=2)
show("Residue absorption coefficient", residue_absorption, "1/um", 1)
show("Change from residue on both faces", 100 * (T_residue - T), "% points")
show("Roughness rms per face", roughness, "nm", 2)
show("Change from roughness scatter, single pass", 100 * (T_rough - T), "% points")
show("Tilt angle", tilt_degrees, "degrees", 1)
show("Tilt change, s polarization", 100 * (T_s - T), "% points")
show("Tilt change, unpolarized", 100 * ((T_s + T_p)/2 - T), "% points", 5)
show("Temperature rise", heating, "K", 1)
show("Thermo-optic coefficient", thermo_optic * 1e6, "1e-6/K", 1)
show("Change from heating", 100 * (T_hot - T), "% points", 5)
show("Air index", air_index, digits=4)
show("Change from surrounding air", 100 * (T_air - T), "% points")
show("Transparent resist index", resist_index, digits=2)
show("Resist thickness", resist_thickness, "nm", 2)
show("Reflectance of resist-coated face", 100 * R_film, "%", 3)
show("Transmittance with transparent resist", 100 * T_film, "%", 3)
show("Resist-to-blank transmittance ratio", T_film / T, digits=4)
show("False decadic absorbance", false_absorbance, digits=4)
print("all assertions hold")
```

Running it gives:

```
Plate index: 1.56
Vacuum wavelength: 193.4 nm
Photon energy: 6.411 eV
Plate thickness: 1.0 mm
Reflectance of one face: 4.785 %
Transmittance of one face: 95.215 %
Forward exit 1: 90.65866 %
Forward exit 2: 0.20759 %
Forward exit 3: 0.00048 %
Incoherent transmittance: 90.867 %
Incoherent reflectance: 9.133 %
Transmittance from averaged wave integration: 90.867 %
Error if only first exit is kept: -0.2081 % points
Coherent minimum transmittance: 82.568 %
Coherent maximum transmittance: 100.000 %
Index slope: -0.0016 1/nm
Group index: 1.869
Fringe period in wavelength: 10.00 pm
Instrument bandwidth FWHM: 0.50 nm
Fringe periods in instrument FWHM: 50.0
Instrument-averaged transmittance: 90.867 %
Laser bandwidth FWHM: 0.35 pm
Laser minimum, parallel plate: 82.60 %
Laser maximum, parallel plate: 99.95 %
Thickness change per fringe: 61.99 nm
Thickness variation across beam: 1000 nm
Fringes across beam: 16.13
Largest residual with thickness variation: 0.0724 % points
Upper bound on that residual: 0.1758 % points
Bulk absorption coefficient: 0.010 1/cm
Change from bulk absorption: -0.0912 % points
Organic residue per face: 0.20 nm
Residue real index: 1.60
Residue absorption coefficient: 10.0 1/um
Change from residue on both faces: -0.4588 % points
Roughness rms per face: 0.50 nm
Change from roughness scatter, single pass: -0.0150 % points
Tilt angle: 5.0 degrees
Tilt change, s polarization: -0.0855 % points
Tilt change, unpolarized: -0.00015 % points
Temperature rise: 10.0 K
Thermo-optic coefficient: 20.0 1e-6/K
Change from heating: -0.00486 % points
Air index: 1.0003
Change from surrounding air: 0.0114 % points
Transparent resist index: 1.70
Resist thickness: 85.32 nm
Reflectance of resist-coated face: 8.933 %
Transmittance with transparent resist: 87.082 %
Resist-to-blank transmittance ratio: 0.9583
False decadic absorbance: 0.0185
all assertions hold
```
